# The BRST charge and cohomology of the free photon field: a program that tests the result

```python
"""Abelian BRST charge with the Nakanishi-Lautrup field B.
Tests: (1) symbolic, from L: s^2=0, sL=0, gauge fermion, field equations, Noether
current, mode solution for any xi; (2) mode brackets, H and Q obtained from the
canonical brackets in Fourier space; (3) basis-free one-particle cohomology, metric
and helicity; (4) Fock matrices: Q^2=0, {Q,K}=N_unphys, cohomology dimension n+1;
(5) photon emission by a conserved dipole current by time quadrature.
Hartree atomic units, x0 = c t, metric (+,-,-,-)."""
import numpy as np
import sympy as sp
import scipy.sparse as ss
from scipy.linalg import null_space, orth, expm, block_diag
from scipy.constants import physical_constants as pc, alpha

# ---------- (1) symbolic part (ghost term is bilinear with cbar on the left) ----------
x = sp.symbols('x0:4', real=True)
xi_s, eps = sp.symbols('xi eps', real=True)
kap = sp.symbols('kappa', positive=True)
g = [1, -1, -1, -1]; R4 = range(4); I = sp.I
A = [sp.Function('A%d' % m)(*x) for m in R4]          # lower-index A_mu
B, c, cb = [sp.Function(n)(*x) for n in ('B', 'c', 'cb')]
F = [[A[n].diff(x[m]) - A[m].diff(x[n]) for n in R4] for m in R4]
Fu = lambda m, n: g[m]*g[n]*F[m][n]
L_gf = sum(g[m]*(-B.diff(x[m])*A[m] - I*cb.diff(x[m])*c.diff(x[m])) for m in R4) + xi_s*B**2/2
L = -sum(Fu(m, n)*F[m][n] for m in R4 for n in R4)/4 + L_gf

def s(expr):
    rules = [(A[m], A[m] + eps*c.diff(x[m])) for m in R4] + [(cb, cb + I*eps*B)]
    return sp.expand(sp.diff(sp.sympify(expr).subs(rules).doit(), eps).subs(eps, 0))

def euler(f):
    return sp.expand(L.diff(f) - sum(L.diff(f.diff(x[m])).diff(x[m]) for m in R4))

divA = sum(g[m]*A[m].diff(x[m]) for m in R4)
box = lambda f: sum(g[m]*f.diff(x[m], 2) for m in R4)
assert all(s(s(f)) == 0 for f in A + [B, c, cb]) and s(L) == 0
assert sp.expand(s(-I*divA/xi_s) + I*box(c)/xi_s) == 0       # s^2 cbar without B
gauge = divA + xi_s*B/2
exact = -I*(s(cb)*gauge - cb*s(gauge))                       # graded Leibniz rule
surf = sum(g[m]*(B*A[m] + I*cb*c.diff(x[m])).diff(x[m]) for m in R4)
assert sp.expand(exact - surf - L_gf) == 0
EA = [euler(A[n]) for n in R4]; EB = euler(B)
assert sp.expand(EB - divA - xi_s*B) == 0 and sp.expand(euler(cb) - I*box(c)) == 0
for m in R4:
    assert sp.expand(EA[m] - sum(Fu(n, m).diff(x[n]) for n in R4) + g[m]*B.diff(x[m])) == 0
    noether = sum(L.diff(A[n].diff(x[m]))*s(A[n]) for n in R4) + L.diff(cb.diff(x[m]))*s(cb)
    J = g[m]*(B*c.diff(x[m]) - c*B.diff(x[m]))
    assert sp.expand(noether - J + sum((Fu(m, n)*c).diff(x[n]) for n in R4) + c*EA[m]) == 0
third = sp.Rational(1, 3)
nh = [2*third, third, 2*third]; p1 = [third, 2*third, -2*third]; p2 = [2*third, -2*third, -third]
a1, a2, at, bb = sp.symbols('a1 a2 at bb')
wave = sp.exp(-I*kap*(x[0] - sum(nh[j]*x[j+1] for j in range(3))))
kbar = [1] + nh; e1 = [0] + [-v for v in p1]; e2 = [0] + [-v for v in p2]   # lower index
mode = [(A[m], (e1[m]*a1 + e2[m]*a2 - I/2*kbar[m]*bb)*wave
         + (at + (1-xi_s)*bb/4)*wave.diff(x[m])/kap
         + I/2*(1-xi_s)*bb*(x[0]*wave).diff(x[m])) for m in R4] + [(B, kap*bb*wave)]
for E in EA + [EB]:
    assert sp.simplify(sp.expand(E.subs(mode).doit()/wave)) == 0

# ---------- (2),(3) canonical Fourier-space matrices ----------
# phi = (A0, A1..A3, B, pi1..pi3), chi = (c, cbar, cdot, cbardot); canonically rescaled
Jm = np.zeros((8, 8)); Jm[0, 4] = 1; Jm[1:4, 5:8] = np.eye(3); Jm = Jm - Jm.T
Ag = np.zeros((4, 4)); Ag[1, 2] = Ag[2, 1] = 1; Ag[0, 3] = Ag[3, 0] = -1
dag = lambda m: m.conj().T
def close(u, v, tol=1e-10):
    assert np.max(np.abs(u - v)) < tol, np.max(np.abs(u - v))

def pol(n):
    ph = np.cross([0, 0, 1.0], n); ph /= np.linalg.norm(ph)
    return np.cross(ph, n), ph                                # theta-hat, phi-hat

def modes(kv, xi):                                            # columns a1, a2, atilde, b
    k = np.linalg.norm(kv); n = kv/k; U = np.zeros((8, 4), complex)
    for l, e in enumerate(pol(n)):
        U[1:4, l] = -e; U[5:8, l] = 1j*k*e
    U[0, 2] = -1j; U[1:4, 2] = 1j*n
    U[0, 3] = -1j*(1+xi)/4; U[1:4, 3] = -1j*(1+xi)/4*n; U[4, 3] = k; U[5:8, 3] = -k*n
    return U/np.sqrt(2*k)

def analyse(kv, xi):
    k = np.linalg.norm(kv); n = kv/k; r = np.sqrt(k)
    S = np.diag([r]*4 + [1/r]*4); Si = np.linalg.inv(S)
    Sg = np.diag([r, r, 1/r, 1/r]); Sgi = np.linalg.inv(Sg)
    h = np.zeros((8, 8), complex)                             # H = sum_k phi^+ h phi / 2
    h[5:8, 0] = 1j*kv; h[4, 1:4] = 1j*kv; h = h + dag(h)
    h[5:8, 5:8] = np.eye(3); h[1:4, 1:4] = k*k*np.eye(3) - np.outer(kv, kv); h[4, 4] = -xi
    q = np.zeros((8, 4), complex); q[4, 2] = 1; q[5:8, 0] = 1j*kv      # B cdot - Bdot c
    hg = np.zeros((4, 4), complex); hg[3, 2] = -1j; hg[1, 0] = -1j*k*k
    h = Si@h@Si/k; q = Si@q@Sgi/k; hg = Sgi@hg@Sgi/k; M = Jm@h          # all in units of k
    U = S@modes(kv, xi); T = np.hstack([U, (S@modes(-kv, xi)).conj()]); Ti = np.linalg.inv(T)
    Ug = Sg@np.array([[1, 0], [0, 1], [-1j*k, 0], [0, -1j*k]])/np.sqrt(2*k)
    Tg = np.hstack([Ug, Ug.conj()]); Tgi = np.linalg.inv(Tg)
    gram_b = Ti@(1j*Jm)@dag(Ti); gram_g = Tgi@Ag@dag(Tgi)
    Gb = block_diag(np.eye(2), [[0, -1], [-1, 0]]); Gg = np.array([[0, 1j], [-1j, 0]])
    close(gram_b, block_diag(Gb, -Gb.T)); close(gram_g, block_diag(Gg, Gg.T))
    m = -1j*np.eye(4); m[2, 3] = 0.5j*(1-xi); close(M@U, U@m)          # time dependence
    Hb = block_diag(np.eye(2), [[0, -1], [-1, (1-xi)/2]]); Hc = dag(T)@h@T
    close(Hc, block_diag(Hb, Hb.T))
    Y = dag(Tg)@hg@Tg; close(Y[:2, 2:], 0); close(Y[2:, :2], 0)
    Hg = Y[:2, :2] - Y[2:, 2:].T
    close(Hg, np.array([[0, 1j], [-1j, 0]])); close(Hg@gram_g[:2, :2], np.eye(2))
    Qc = dag(T)@q@Tg; Qe = np.zeros((8, 4), complex); Qe[3, 0] = -1j; Qe[7, 2] = 1j
    close(Qc, Qe)
    G = block_diag(gram_b[:4, :4], gram_g[:2, :2])
    XQ = np.zeros((6, 6), complex); XQ[:4, 4:] = Qc[:4, :2]; XQ[4:, :4] = Qc[4:, 2:].T
    XH = block_diag(Hc[:4, :4], Hg)
    # basis-free road: annihilators = left null space of (M + i)^2
    P = M + 1j*np.eye(8); W = null_space((P@P).T, rcond=1e-9).T
    assert W.shape[0] == 4
    Gw = W@(1j*Jm)@dag(W); Uw = 1j*Jm@dag(W)@np.linalg.inv(Gw)
    Gf = block_diag(Gw, gram_g[:2, :2])
    X = np.zeros((6, 6), complex); X[:4, 4:] = dag(Uw)@q@Ug; X = X + dag(X)
    Q1 = X@Gf; close(Q1@Q1, 0, 1e-9)
    ker = null_space(Q1, rcond=1e-9); im = orth(Q1, rcond=1e-9)
    assert ker.shape[1] == 4 and im.shape[1] == 2
    close(dag(im)@Gf@ker, 0, 1e-9)
    ev = np.linalg.eigvalsh(dag(ker)@Gf@ker); evf = np.linalg.eigvalsh(Gf)
    assert np.all(np.abs(ev[:2]) < 1e-9) and np.all(ev[2:] > 1e-2)
    assert (evf > 1e-3).sum() == 4 and (evf < -1e-3).sum() == 2
    cross = np.array([[0, -n[2], n[1]], [n[2], 0, -n[0]], [-n[1], n[0], 0]])
    rot = block_diag(1j*dag(W@block_diag([[0]], cross, [[0]], cross)@Uw), np.zeros((2, 2)))
    hel = np.sort(np.linalg.eigvals(dag(ker)@rot@ker).real)
    close(hel, np.array([-1, 0, 0, 1]), 1e-7); close(rot@im, 0, 1e-9)
    return dict(M=M, U=U, G=G, XQ=XQ, XH=XH, hel=hel)

c_au = 1/alpha; eV = pc['Hartree energy in eV'][0]
ang = pc['Bohr radius'][0]*1e10; t_au = pc['atomic unit of time'][0]
omega, dip, xi = 0.0535, 3.2, 3.0
n0 = np.array([2.0, 1.0, 2.0])/3; k0 = omega/c_au
for xv in (0.0, 1.0, 3.0):
    for kv in (k0*n0, np.array([0.3, -1.1, 0.8])):
        analyse(kv, xv)
ex = analyse(k0*n0, xi); G = ex['G']; Q1 = ex['XQ']@G; H1 = ex['XH']@G

# ---------- (4) Fock space of one k: modes a1, a2, atilde, b, c, cbar ----------
nb = 4; up = np.diag(np.ones(nb-1), -1); dn = np.diag(np.arange(1.0, nb), 1)
f = np.array([[0, 0], [1.0, 0]]); Z = np.diag([1.0, -1])
def kron(fac):
    out = ss.identity(1, format='csr')
    for i in range(6):
        out = ss.kron(out, ss.csr_matrix(fac.get(i, np.eye(nb if i < 4 else 2))), format='csr')
    return out
cr = [kron({i: up}) for i in range(4)] + [kron({4: f}), kron({4: Z, 5: f})]
de = [kron({i: dn}) for i in range(4)] + [kron({4: f.T}), kron({4: Z, 5: f.T})]
an = [sum(G[j, l]*de[l] for l in range(6) if abs(G[j, l]) > 1e-12) for j in range(6)]
op = lambda X: sum(X[i, j]*(cr[i]@an[j]) for i in range(6) for j in range(6) if abs(X[i, j]) > 1e-12)
XK = np.zeros((6, 6)); XK[5, 2] = XK[2, 5] = -1; XR = np.zeros((6, 6)); XR[5, 3] = 1
Qf, Hf, Kf, Rf = op(ex['XQ']), op(ex['XH']), op(XK), op(XR)
occ = np.indices((nb,)*4 + (2, 2)).reshape(6, -1); sectors = []
for N in range(nb):
    idx = np.where(occ.sum(0) == N)[0]
    Qn, Hn, Kn, Rn = [o.tocsr()[idx][:, idx].toarray() for o in (Qf, Hf, Kf, Rf)]
    close(Qn@Qn, 0); close(Qn@Hn, Hn@Qn)
    close(Qn@Kn + Kn@Qn, np.diag(occ[2:, idx].sum(0)))
    Kx = Kn + (1-xi)/2*Rn
    close(Hn - Qn@Kx - Kx@Qn, np.diag(occ[:2, idx].sum(0)))
    rank = np.linalg.matrix_rank(Qn, tol=1e-8)
    assert len(idx) - 2*rank == N + 1
    sectors.append((N, len(idx), rank, len(idx) - 2*rank))

# ---------- (5) emission by the dipole P = d f(tau) exp(-i tau), tau = k x0 ----------
dvec = np.array([0, 0, dip])
def emit(n, xv, sig=3.0, dt=0.1, tmax=30.0):
    a = analyse(k0*n, xv); E = expm(-tmax*a['M'])@a['U']; step = expm(dt*a['M'])
    v = np.zeros(6, complex)
    for t in np.linspace(-tmax, tmax, int(round(2*tmax/dt)) + 1):
        P = dvec*np.exp(-t*t/(2*sig*sig) - 1j*t)
        Jup = np.concatenate([[-1j*(n@P)], (-t/sig**2 - 1j)*P])   # rho=-div P, J=dP/dtau
        v[:4] += dt*(Jup@E[:4].conj()); E = step@E
    v *= np.sqrt(2)/(sig*np.sqrt(2*np.pi))
    close(a['XQ']@a['G']@v, 0, 1e-8)
    return v, (v.conj()@a['G']@v).real
th, ph = pol(n0)
for xv in (0.0, 1.0, xi):
    v, norm = emit(n0, xv)
    close(v, np.array([1j*(th@dvec), 1j*(ph@dvec), 0, n0@dvec, 0, 0]), 1e-8)
    close(norm, dip**2 - (n0@dvec)**2, 1e-7)
u, w = np.polynomial.legendre.leggauss(4)
ang_int = 2*np.pi*sum(wi*emit(np.array([np.sqrt(1-ui*ui), 0, ui]), xi)[1] for ui, wi in zip(u, w))
rate = k0**3/(2*np.pi)*ang_int; rate_formula = 4*omega**3*dip**2/(3*c_au**3)
assert abs(rate/rate_formula - 1) < 1e-8

cx = lambda z: "%.6g %+.6gi" % (round(z.real, 12) + 0.0, round(z.imag, 12) + 0.0)
print("c = %.6f a.u.; g = sqrt(4 pi alpha) = %.6f" % (c_au, np.sqrt(4*np.pi*alpha)))
print("1 hartree = %.6f eV; 1 bohr = %.6f angstrom; 1 a.u. time = %.6e s" % (eV, ang, t_au))
print("input omega = %.4f hartree = %.5f eV" % (omega, omega*eV))
print("input d = %.2f e bohr = %.5f e angstrom, along z" % (dip, dip*ang))
print("input xi = %.1f; khat = (2,1,2)/3; cos(theta) = %.6f" % (xi, n0[2]))
print("k = %.6e 1/bohr = %.6e 1/angstrom" % (k0, k0/ang))
print("wavelength = %.2f bohr = %.2f angstrom" % (2*np.pi/k0, 2*np.pi/k0*ang))
print("theta-hat = (%.6f, %.6f, %.6f)" % tuple(th))
print("phi-hat = (%.6f, %.6f, %.6f)" % tuple(ph + 0.0))
print("shift (1-xi)/4 = %.4f; (1+xi)/4 = %.4f; (1-xi)/2 = %.4f" % ((1-xi)/4, (1+xi)/4, (1-xi)/2))
print("[atilde,b+] = %s; [atilde,atilde+] = %s" % (cx(G[2, 3]), cx(G[2, 2])))
print("{c,cbar+} = %s; {cbar,c+} = %s" % (cx(G[4, 5]), cx(G[5, 4])))
print("Q atilde+|0> = (%s) c+|0>, in 1/bohr" % cx(k0*Q1[4, 2]))
print("Q cbar+|0> = (%s) b+|0>, in 1/bohr" % cx(k0*Q1[3, 5]))
print("Jordan term of cH, atilde+ -> b+: %.5f hartree = %.5f eV" % (omega*H1[3, 2].real, omega*eV*H1[3, 2].real))
print("Gram eigenvalues, 6 states:", np.round(np.linalg.eigvalsh(G), 9) + 0.0)
print("helicities on ker Q:", np.round(ex['hel'], 6) + 0.0, "(zeros belong to im Q)")
for sec in sectors:
    print("n = %d quanta: dim = %d, rank Q = %d, cohomology = %d" % sec)
for name, z in zip(("a_theta+", "a_phi+", "atilde+", "b+"), v):
    print("emitted component %s = %s e bohr" % (name, cx(np.round(z, 7))))
print("norm of emitted state = %.6f (e bohr)^2; d^2 = %.4f (e bohr)^2" % (norm, dip**2))
dG = k0**3*norm/(2*np.pi)
print("k^3 = %.6e 1/bohr^3" % k0**3)
print("dGamma/dOmega = %.6e a.u./sr = %.6e 1/(s sr)" % (dG, dG/t_au))
print("angular integral of norm = %.6f (e bohr)^2 sr" % ang_int)
print("Gamma (quadrature) = %.6e a.u.; 4 omega^3 d^2/(3c^3) = %.6e a.u." % (rate, rate_formula))
print("Gamma = %.6e 1/s; width = %.6e eV; lifetime = %.4f ns" % (rate/t_au, rate*eV, t_au/rate*1e9))
print("ALL CHECKS PASSED")
```

Running it gives:

```
c = 137.035999 a.u.; g = sqrt(4 pi alpha) = 0.302822
1 hartree = 27.211386 eV; 1 bohr = 0.529177 angstrom; 1 a.u. time = 2.418884e-17 s
input omega = 0.0535 hartree = 1.45581 eV
input d = 3.20 e bohr = 1.69337 e angstrom, along z
input xi = 3.0; khat = (2,1,2)/3; cos(theta) = 0.666667
k = 3.904084e-04 1/bohr = 7.377649e-04 1/angstrom
wavelength = 16093.88 bohr = 8516.51 angstrom
theta-hat = (0.596285, 0.298142, -0.745356)
phi-hat = (-0.447214, 0.894427, 0.000000)
shift (1-xi)/4 = -0.5000; (1+xi)/4 = 1.0000; (1-xi)/2 = -1.0000
[atilde,b+] = -1 +0i; [atilde,atilde+] = 0 +0i
{c,cbar+} = 0 +1i; {cbar,c+} = 0 -1i
Q atilde+|0> = (0 -0.000390408i) c+|0>, in 1/bohr
Q cbar+|0> = (0.000390408 +0i) b+|0>, in 1/bohr
Jordan term of cH, atilde+ -> b+: 0.05350 hartree = 1.45581 eV
Gram eigenvalues, 6 states: [-1. -1.  1.  1.  1.  1.]
helicities on ker Q: [-1.  0.  0.  1.] (zeros belong to im Q)
n = 0 quanta: dim = 1, rank Q = 0, cohomology = 1
n = 1 quanta: dim = 6, rank Q = 2, cohomology = 2
n = 2 quanta: dim = 19, rank Q = 8, cohomology = 3
n = 3 quanta: dim = 44, rank Q = 20, cohomology = 4
emitted component a_theta+ = 0 -2.38514i e bohr
emitted component a_phi+ = 0 +0i e bohr
emitted component atilde+ = 0 +0i e bohr
emitted component b+ = 2.13333 +0i e bohr
norm of emitted state = 5.688889 (e bohr)^2; d^2 = 10.2400 (e bohr)^2
k^3 = 5.950553e-11 1/bohr^3
dGamma/dOmega = 5.387719e-11 a.u./sr = 2.227357e+06 1/(s sr)
angular integral of norm = 85.786423 (e bohr)^2 sr
Gamma (quadrature) = 8.124488e-10 a.u.; 4 omega^3 d^2/(3c^3) = 8.124488e-10 a.u.
Gamma = 3.358775e+07 1/s; width = 2.210786e-08 eV; lifetime = 29.7728 ns
ALL CHECKS PASSED
```
